# Hopf index of a localized polar texture from a Fourier-space vector potential: a program that tests the result

```python
"""Hopf index of a polar texture from a Fourier-space emergent vector potential.

Result under test: H = (1/16 pi^2) * integral of A.B, with curl A = B and
B_i = (1/2) eps_ijk n.(d_j n x d_k n), is an integer (the linking number of
preimages) when n = P/|P| is defined everywhere, is uniform at the box faces,
and B has no net flux through the periodic box.
Symbols: n unit direction of the polarization P; L box side (nm); N odd number
of points per side; h = L/N; f(r) profile angle; gamma in-plane phase;
up, down components of the unit spinor Z with n = Z^dagger sigma Z.
"""
import numpy as np
from scipy import constants, fft, integrate, ndimage, special

RING = 4.0                                   # nm, radius of the ring n = -z
WIDTH = RING / special.erfcinv(0.5)          # nm, so that f(RING) = pi/2
CENTRE = (0.13, 0.07, -0.11)                 # nm, keeps r = 0 off the grid
AXES = (1, 2, 3)
BLOCH = -np.pi / 2


def coordinates(N, L):
    s = (np.arange(N) - (N - 1) / 2) * L / N
    return np.meshgrid(*[s - c for c in CENTRE], indexing="ij")


def spinor(x, y, z, gamma=BLOCH, p=1, q=1, slow_tail=False):
    r = np.sqrt(x**2 + y**2 + z**2)
    f = 2 * np.arctan(RING / r) if slow_tail else np.pi * special.erfc(r / WIDTH)
    up = (np.cos(f) - 1j * np.sin(f) * z / r) ** q
    down = (np.exp(1j * gamma) * np.sin(f) * (x + 1j * y) / r) ** p
    size = np.sqrt(abs(up) ** 2 + abs(down) ** 2)
    return up / size, down / size


def direction(up, down):
    t = 2 * np.conj(up) * down
    return np.array([t.real, t.imag, abs(up) ** 2 - abs(down) ** 2])


def texture(N, L, **options):
    return direction(*spinor(*coordinates(N, L), **options))


def unit(v):
    return v / np.sqrt((v**2).sum(axis=0))


def waves(N, L):
    k = 2 * np.pi * fft.fftfreq(N, L / N)
    kz = 2 * np.pi * fft.rfftfreq(N, L / N)
    return k[:, None, None], k[None, :, None], kz[None, None, :]


def gradient(v, L, scheme="spectral"):
    N = v.shape[-1]
    if scheme == "central":
        return [(np.roll(v, -1, a) - np.roll(v, 1, a)) * N / (2 * L) for a in AXES]
    vk = fft.rfftn(v, axes=AXES)
    return [fft.irfftn(1j * k * vk, s=(N, N, N), axes=AXES) for k in waves(N, L)]


def emergent_field(n, L, scheme="spectral"):
    dx, dy, dz = gradient(n, L, scheme)

    def triple(a, b):
        return (n[0] * (a[1] * b[2] - a[2] * b[1])
                + n[1] * (a[2] * b[0] - a[0] * b[2])
                + n[2] * (a[0] * b[1] - a[1] * b[0]))
    return np.array([triple(dy, dz), triple(dz, dx), triple(dx, dy)])


def fourier_potential(B, L):
    N = B.shape[-1]
    kx, ky, kz = waves(N, L)
    k2 = kx**2 + ky**2 + kz**2
    k2[0, 0, 0] = 1.0
    bx, by, bz = fft.rfftn(B, axes=AXES)
    Ak = 1j * np.array([ky * bz - kz * by, kz * bx - kx * bz, kx * by - ky * bx]) / k2
    return fft.irfftn(Ak, s=(N, N, N), axes=AXES)


def helicity(A, B, L):
    return (A * B).sum() * (L / B.shape[-1]) ** 3 / (16 * np.pi**2)


def hopf(n, L, scheme="spectral"):
    B = emergent_field(n, L, scheme)
    return helicity(fourier_potential(B, L), B, L)


def integral_along_z(g, L):
    N = g.shape[-1]
    gk = fft.fft(g, axis=2)
    mean = gk[:, :, :1].real / N
    k = 2 * np.pi * fft.fftfreq(N, L / N)
    gk[:, :, 0] = 0
    gk[:, :, 1:] /= 1j * k[1:]
    total = fft.ifft(gk, axis=2).real + mean * np.arange(N) * L / N
    return total - total[:, :, :1]


def gauge_leak(B, L):
    """Change of H, and its size without cancellation, for A -> A + grad chi."""
    x, y, z = coordinates(B.shape[-1], L)
    k = 2 * np.pi / L
    chi = 10 * np.exp(np.sin(k * x + 0.3) + np.cos(k * y + 0.8) + np.sin(k * z - 0.5))
    shift = np.array([g[0] for g in gradient(chi[None], L)])
    density = (shift * B).sum(axis=0) * (L / B.shape[-1]) ** 3 / (16 * np.pi**2)
    return abs(density.sum()), abs(density).sum()


# ---- grid size -------------------------------------------------------------
BOX = 39.6
print(f"ring radius {RING:.1f} nm, profile width {WIDTH:.3f} nm, box {BOX:.1f} nm")
sizes = (27, 45, 63, 81, 99)
spectral, central = {}, {}
for N in sizes:
    n = texture(N, BOX)
    B = emergent_field(n, BOX)
    A = fourier_potential(B, BOX)
    spectral[N] = helicity(A, B, BOX)
    central[N] = hopf(n, BOX, "central")
    if N == 27:
        coarse_leak = gauge_leak(B, BOX)[0]
    print(f"N={N}, h={BOX/N:.3f} nm: H spectral {spectral[N]:.6f}, central {central[N]:.5f}")
ratio = 99 / 81
order = np.log((1 - central[81]) / (1 - central[99])) / np.log(ratio)
extrapolated = central[99] + (central[99] - central[81]) / (ratio**2 - 1)
print(f"central-difference order {order:.3f}, extrapolated H {extrapolated:.5f}")
assert abs(spectral[99] - 1) < 1e-3
assert abs(spectral[27] - 1) > abs(spectral[63] - 1)
assert abs(order - 2) < 0.25 and abs(extrapolated - 1) < 0.01

# ---- gauge (n, A, B are those of the finest grid) --------------------------
axial = np.array([integral_along_z(B[1], BOX), -integral_along_z(B[0], BOX), 0 * B[0]])
H_axial = helicity(axial, B, BOX)
up, down = spinor(*coordinates(99, BOX))
parts = np.array([up.real, up.imag, down.real, down.imag])
A_spinor = np.array([2 * (parts[0] * g[1] - parts[1] * g[0]
                          + parts[2] * g[3] - parts[3] * g[2])
                     for g in gradient(parts, BOX)])
H_spinor = helicity(A_spinor, B, BOX)
fine_leak, uncancelled = gauge_leak(B, BOX)
print(f"H in gauges: Fourier {spectral[99]:.6f}, axial {H_axial:.6f}, spinor {H_spinor:.6f}")
print(f"gauge leakage in H: N=27 {coarse_leak:.2e}, N=99 {fine_leak:.2e}")
print(f"same integral without cancellation {uncancelled:.3f}")
assert abs(H_axial - 1) < 2e-3 and abs(H_spinor - 1) < 2e-3
assert fine_leak < 1e-3 and fine_leak < coarse_leak and uncancelled > 0.1
del parts, A_spinor, axial, A, up, down


# ---- linking number of two preimages ---------------------------------------
def preimage(up0, down0, M=600):
    turn = np.exp(2j * np.pi * np.arange(M) / M)
    a, b = up0 * turn, down0 * turn * np.exp(-1j * BLOCH)
    f = np.arccos(a.real)
    scale = WIDTH * special.erfcinv(f / np.pi) / np.sin(f)
    curve = np.array([b.real * scale, b.imag * scale, -a.imag * scale])
    k = fft.fftfreq(M, 1 / M)
    tangent = fft.ifft(1j * k * fft.fft(curve, axis=1), axis=1).real * 2 * np.pi / M
    return curve, tangent


c1, t1 = preimage(np.sqrt(0.5), np.sqrt(0.5))
c2, t2 = preimage(0.0, 1.0)
for curve, target in ((c1, (1, 0, 0)), (c2, (0, 0, -1))):
    assert np.allclose(direction(*spinor(*curve)), np.array(target)[:, None], atol=1e-9)
gap = c1[:, :, None] - c2[:, None, :]
crossed = np.cross(t1[:, :, None], t2[:, None, :], axis=0)
distance = np.sqrt((gap**2).sum(axis=0))
linking = ((gap * crossed).sum(axis=0) / distance**3).sum() / (4 * np.pi)
print(f"Gauss linking number of preimages {linking:.6f}, closest approach {distance.min():.2f} nm")
assert abs(linking - 1) < 1e-4

# ---- other indices and the mirror image ------------------------------------
for p, q in ((2, 1), (1, 2)):
    value = hopf(texture(81, BOX, p=p, q=q), BOX)
    print(f"powers p={p}, q={q}: H {value:.5f}")
    assert abs(value - p * q) < 0.01
mirror = hopf(texture(63, BOX)[:, :, :, ::-1], BOX)
print(f"mirror image z -> -z of the map: H {mirror:.5f}")
assert abs(mirror + 1) < 0.01

# ---- boundary --------------------------------------------------------------
fast, slow = [], []
for N in (41, 51, 63, 81):
    L = 0.5 * N
    local = texture(N, L)
    tilt = np.degrees(np.arccos(min(local[2, 0].min(), local[2, :, 0].min(),
                                    local[2, :, :, 0].min())))
    fast.append(abs(hopf(local, L) - 1))
    slow.append(abs(hopf(texture(N, L, slow_tail=True), L) - 1))
    print(f"L={L:.1f} nm: lower-face tilt {tilt:.2f} deg, |H-1| {fast[-1]:.2e}, slow tail {slow[-1]:.2e}")
assert fast[-1] < 1e-3 and fast[0] > 10 * fast[-1] and slow[-1] > 10 * fast[-1]

# ---- net flux: twisted skyrmion tube ---------------------------------------
x, y, z = coordinates(63, BOX)
theta = np.pi * special.erfc(np.hypot(x, y) / WIDTH)
phase = np.arctan2(y, x) + 2 * np.pi * z / BOX
tube = np.array([np.sin(theta) * np.cos(phase), np.sin(theta) * np.sin(phase), np.cos(theta)])
B_tube = emergent_field(tube, BOX)
flux = B_tube[2].mean() * BOX**2 / (4 * np.pi)
false_index = helicity(fourier_potential(B_tube, BOX), B_tube, BOX)
hopfion_flux = abs(B.mean(axis=AXES)).max() * BOX**2 / (4 * np.pi)
print(f"net flux/(4 pi): hopfion {hopfion_flux:.1e}, twisted tube {flux:.5f}")
print(f"twisted tube: returned value {false_index:.5f}, mean n_z {tube[2].mean():.5f}")
assert hopfion_flux < 1e-3 and abs(flux + 1) < 1e-3
assert abs(false_index + tube[2].mean()) < 2e-3
assert abs(false_index - round(false_index)) > 0.02

# ---- zeros of P: added uniform polarization --------------------------------
for b, expected in ((0.5, 1), (1.5, 0)):
    total = n + np.array([0, 0, b])[:, None, None, None]
    value = hopf(unit(total), BOX)
    least = np.sqrt((total**2).sum(axis=0)).min()
    print(f"added P = {b:.1f} Ps: smallest |P|/Ps {least:.3f}, H {value:.5f}")
    assert abs(value - expected) < 0.01

# ---- atomic discreteness and random tilts ----------------------------------
cell = BOX / 99
neighbour = max(np.degrees(np.arccos(np.clip((n * np.roll(n, 1, a)).sum(axis=0), -1, 1))).max()
                for a in AXES)
print(f"cell {cell:.2f} nm: largest angle between neighbours {neighbour:.1f} deg")
NOISE, SMOOTH = 0.15, 2.0
noisy = unit(n + NOISE * np.random.default_rng(7).normal(size=n.shape))
smooth = np.array([ndimage.gaussian_filter(c, SMOOTH, mode="wrap") for c in noisy])
H_noisy, H_smooth = hopf(noisy, BOX), hopf(unit(smooth), BOX)
shortest = np.sqrt((smooth**2).sum(axis=0)).min()
print(f"random tilt {NOISE:.2f} rad per component: raw H {H_noisy:.4f}")
print(f"smoothed over {SMOOTH*cell:.1f} nm: H {H_smooth:.5f}, shortest vector {shortest:.3f}")
assert abs(H_smooth - 1) < 0.01 and abs(H_noisy - 1) > abs(H_smooth - 1)

# ---- neglected electrostatics (rough lead-titanate-like parameters) --------
PS, EPS_B, CHI = 0.70, 7.0, 100.0            # C/m^2, background, susceptibility
field_unit = PS / (constants.epsilon_0 * EPS_B)          # V/m
energy_unit = PS * field_unit * 1e-27 / constants.e      # eV per nm^3
print(f"Ps {PS*100:.0f} uC/cm2, background permittivity {EPS_B:.0f}, susceptibility {CHI:.0f}")


def electrostatics(v, L):
    """Energy (nm^3) and largest field, in units of Ps^2/eps and Ps/eps."""
    N = v.shape[-1]
    k = waves(N, L)
    k2 = k[0] ** 2 + k[1] ** 2 + k[2] ** 2
    k2[0, 0, 0] = 1.0
    vk = fft.rfftn(v, axes=AXES)
    charge = -1j * sum(a * b for a, b in zip(k, vk))
    E = np.array([fft.irfftn(-1j * a * charge / k2, s=(N, N, N)) for a in k])
    return 0.5 * (E**2).sum() * (L / N) ** 3, np.sqrt((E**2).sum(axis=0)).max()


results = {}
for gamma in (-np.pi / 2, 0.0, np.pi / 2):
    local = texture(63, BOX, gamma=gamma)
    value = hopf(local, BOX)
    results[gamma] = electrostatics(local, BOX)
    print(f"gamma {np.degrees(gamma):.0f} deg: H {value:.5f}, "
          f"electrostatic energy {results[gamma][0]*energy_unit:.0f} eV")
    assert abs(value - 1) < 0.01

# free-space energy of the l = 1 bound charge, by radial quadrature
r = np.linspace(1e-6, 45.0, 40001)
rho = -4 * np.sin(np.pi * special.erfc(r / WIDTH)) ** 2 / r
inner = integrate.cumulative_trapezoid(r**3 * rho, r, initial=0)
outer = integrate.cumulative_trapezoid(rho, r, initial=0)
potential = (inner / r**2 + r * (outer[-1] - outer)) / 3
isolated = 2 * np.pi / 3 * integrate.trapezoid(rho * potential * r**2, r)
local = texture(63, BOX)
dipole = (local - np.array([0, 0, 1])[:, None, None, None]).sum(axis=AXES) * (BOX / 63) ** 3
corrected = results[BLOCH][0] + (dipole**2).sum() / (6 * BOX**3)
print(f"isolated energy: periodic + dipole term {corrected*energy_unit:.1f} eV, "
      f"radial {isolated*energy_unit:.1f} eV")
assert abs(corrected / isolated - 1) < 2e-3

landau = 1 / (2 * CHI * constants.epsilon_0)
trial = np.linspace(0, PS, 100001)
switching = (landau * trial - landau * trial**3 / PS**2).max()
depolarizing = results[BLOCH][1] * field_unit
print(f"largest bound-charge field (at the centre, along P) {depolarizing/1e8:.1f} MV/cm")
print(f"intrinsic Landau switching field {switching/1e8:.2f} MV/cm")
print(f"ratio of the two fields {depolarizing/switching:.1f}")
assert depolarizing > switching
print("checks complete")
```

It prints:

```
ring radius 4.0 nm, profile width 8.387 nm, box 39.6 nm
N=27, h=1.467 nm: H spectral 0.999978, central 0.52852
N=45, h=0.880 nm: H spectral 1.000000, central 0.79424
N=63, h=0.629 nm: H spectral 1.000000, central 0.88902
N=81, h=0.489 nm: H spectral 1.000000, central 0.93129
N=99, h=0.400 nm: H spectral 1.000000, central 0.95346
central-difference order 1.941, extrapolated H 0.99835
H in gauges: Fourier 1.000000, axial 1.000000, spinor 1.000000
gauge leakage in H: N=27 2.40e-05, N=99 2.28e-09
same integral without cancellation 5.115
Gauss linking number of preimages 1.000000, closest approach 2.11 nm
powers p=2, q=1: H 2.00000
powers p=1, q=2: H 2.00000
mirror image z -> -z of the map: H -1.00000
L=20.5 nm: lower-face tilt 32.20 deg, |H-1| 9.90e-04, slow tail 9.97e-02
L=25.5 nm: lower-face tilt 12.25 deg, |H-1| 3.36e-06, slow tail 4.07e-02
L=31.5 nm: lower-face tilt 3.11 deg, |H-1| 6.48e-07, slow tail 1.45e-02
L=40.5 nm: lower-face tilt 0.26 deg, |H-1| 2.63e-09, slow tail 3.64e-03
net flux/(4 pi): hopfion 1.4e-11, twisted tube -1.00000
twisted tube: returned value -0.90302, mean n_z 0.90302
added P = 0.5 Ps: smallest |P|/Ps 0.502, H 1.00000
added P = 1.5 Ps: smallest |P|/Ps 0.505, H 0.00000
cell 0.40 nm: largest angle between neighbours 19.3 deg
random tilt 0.15 rad per component: raw H 0.9538
smoothed over 0.8 nm: H 1.00000, shortest vector 0.612
Ps 70 uC/cm2, background permittivity 7, susceptibility 100
gamma -90 deg: H 1.00000, electrostatic energy 36018 eV
gamma 0 deg: H 1.00000, electrostatic energy 64960 eV
gamma 90 deg: H 1.00000, electrostatic energy 22259 eV
isolated energy: periodic + dipole term 36796.2 eV, radial 36796.2 eV
largest bound-charge field (at the centre, along P) 212.6 MV/cm
intrinsic Landau switching field 1.52 MV/cm
ratio of the two fields 139.7
checks complete
```
